\section*{Merz's Law from a Cylindrical Domain Nucleus in a Ferroelectric Film, part 2}

Switching times of a ferroelectric film are to be extrapolated in field, which requires knowing how the nucleation barrier depends on the field. SI formulas are used. The film lies between ideal electrodes at fixed voltage, with the $z$ axis along the applied field. It starts with $P_z=-P$, where $P>0$ is the spontaneous polarization. The nucleus is a cylinder of radius $r$ with $P_z=+P$, reaching from one electrode to the other. Its wall energy $\sigma$ is independent of field and curvature. The wells differ in energy density by $2PE+O(E^3)$, and the barrier is
\begin{equation}
U^*=2\pi PEd\,\frac{\sigma^2}{4P^2E^2}
=\frac{\pi\sigma^2d}{2PE}=\pi\sigma d\,r^* .
\label{barrier}
\end{equation}
For a closed sphere without depolarization energy, the barrier varies as $1/E^2$ instead.

A spanning rectangle whose walls of length $y$ and $x$ have energies $\sigma_1$ and $\sigma_2$ has critical sides $x=\sigma_1/(PE)$ and $y=\sigma_2/(PE)$, and the barrier
\begin{equation}
U^*_{\rm rect}=\frac{4d\sigma_1\sigma_2}{PE}-\frac{2d\sigma_1\sigma_2}{PE}
=\frac{2d\sigma_1\sigma_2}{PE}.
\end{equation}

A reversed column that stops inside the film carries a disc of bound charge at its end. In bulk material of permittivity $\varepsilon=\varepsilon_0\varepsilon_f$, with $\varepsilon_f$ the relative permittivity of the film, a disc of charge density $q$ costs
\begin{equation}
W=\int_0^r\frac{qr'}{\pi\varepsilon}\,2\pi qr'\,dr'=\frac{2q^2r^3}{3\varepsilon}
=\frac{8P^2r^3}{3\varepsilon_0\varepsilon_f}
\qquad(q=2P).
\label{cap}
\end{equation}
The spanning cylinder controls the barrier if this energy is no more than about thermal for a single column, but large enough for a broad domain to make a short nucleus closed inside the film more costly than the cylinder.

The wall profile is estimated from the Landau energy
\begin{equation}
f=-\frac{\alpha}{2}P_z^2+\frac{\beta}{4}P_z^4+\frac{\gamma}{2}|\nabla P_z|^2,
\qquad P^2=\frac{\alpha}{\beta}.
\end{equation}
With $\xi=\sqrt{\gamma/\alpha}$, a flat wall at zero field has the profile $P_z=-P\tanh[x/(\sqrt2\,\xi)]$, with $x$ now the distance across the wall, and $\sigma=(2\sqrt2/3)\,\alpha P^2\xi$. The reduced field is $e=E/(\alpha P)$. The diffuse wall changes the barrier of Eq.~(\ref{barrier}) only by a relative amount of order $e^2$: numerically $0.0081$ at $e=0.04$ and $0.0328$ at $e=0.08$.

\section{From the barrier to Merz's law}

A film of thickness $d$, with polarization $P$ opposing the applied field $E$ and wall energy $\sigma$ per area, has a spanning nucleus of energy $U(r)=U^*-2\pi PEd(r-r^*)^2$. Its critical radius is $r^*=\sigma/(2PE)$ and its barrier is $U^*=\pi\sigma^2d/(2PE)$. To obtain a rate, the motion over this barrier must be specified. Let the cylinder change by the reversal of single columns of sectional area $a$, each spanning the film, and let
\begin{equation}
n=\frac{\pi r^2}{a},\qquad s(n)=\frac{2\pi r}{\sqrt a}=2\sqrt{\pi n}
\end{equation}
be the number of reversed columns and the number of sites along the perimeter. From here on $s$ denotes this number of sites. A perimeter site hops at rate $w$ when the energy does not change. With temperature $T$ and Boltzmann constant $k$, growth and shrinkage between $n$ and $n+1$ have the rates
\begin{align}
k_+(n)&=w\,s\,e^{-[U(n+1)-U(n)]/2kT},\nonumber\\
k_-(n+1)&=w\,s\,e^{+[U(n+1)-U(n)]/2kT},
\end{align}
with $s$ taken at $n+\frac12$. Their ratio is the Boltzmann factor of the energy difference, as thermal equilibrium demands.

Let $c_n$ be the mean number of nuclei of size $n$ per starting site. In a steady state the same net flux $J$ passes between every pair of neighbouring sizes:
\begin{equation}
J=k_+(n)c_n-k_-(n+1)c_{n+1}.
\end{equation}
Define $q_n=c_ne^{U(n)/kT}$ and $K_n=k_+(n)e^{-U(n)/kT}$. By the balance of the rates, $K_n$ also equals $k_-(n+1)e^{-U(n+1)/kT}$, so $J=K_n(q_n-q_{n+1})$. Dividing by $K_n$ and summing over $n$ makes the differences telescope. An unreversed site has $U(0)=0$ and $c_0=1$, hence $q_0=1$. Nuclei far beyond the barrier are removed from the count, because they go on to switch the region, hence $q=0$ there. The result is
\begin{equation}
\frac1J=\sum_n\frac1{K_n}
=\sum_n\frac{e^{[U(n)+U(n+1)]/2kT}}{w\,s}
\simeq\int_0^\infty\frac{e^{U/kT}}{w\,s}\,dn .
\label{resistance}
\end{equation}
Each step acts as a resistance, and the steps near the top of the barrier dominate the sum.

The integral becomes simple in the radius. From $dn=2\pi r\,dr/a$ and $s=2\pi r/\sqrt a$ follows $dn/s=dr/\sqrt a$: the longer perimeter of a large nucleus compensates for the larger number of columns needed to advance its radius. Since $U$ is quadratic in $r$,
\begin{align}
\frac1J&\simeq\frac{e^{U^*/kT}}{w\sqrt a}
\int_{-\infty}^{\infty}e^{-2\pi PEd(r-r^*)^2/kT}\,dr\nonumber\\
&=\frac{e^{U^*/kT}}{w\sqrt a}\sqrt{\frac{kT}{2PEd}} .
\end{align}
Moving the lower limit from $0$ to $-\infty$ adds a tail whose integrand is at most $e^{-U^*/kT}$ of its peak. The nucleation rate per site is therefore
\begin{equation}
J=w\sqrt{\frac{2PEad}{kT}}\;e^{-E_a/E},
\qquad E_a=\frac{\pi\sigma^2d}{2PkT}.
\label{merz}
\end{equation}
The exponential is Merz's law. The quantity under the root is the field energy gained by reversing one column, in units of $kT$. The derivation requires $U^*\gg kT$, and it requires $P$, $\sigma$ and $w$ not to vary appreciably with the field.

The square root changes what a measured slope means. With $u=1/E$, Eq.~(\ref{merz}) reads $\ln J={\rm const}-\frac12\ln u-E_au$, so
\begin{equation}
-\frac{d\ln J}{d(1/E)}=E_a+\frac{1}{2u}=E_a+\frac E2 .
\label{slope}
\end{equation}
The relative excess of the apparent activation field is $E/(2E_a)=kT/(2U^*)$, which is small whenever the barrier is large.

The law for $J$ becomes the law for switching if one nucleus switches a whole region in a time much shorter than the wait for it. A region of radius $R_g$ has $N=\pi R_g^2/a$ independent sites, the chance that none has nucleated after time $t$ is $e^{-NJt}$, and the mean wait is $1/(NJ)$. The growth time follows from the same hops. Differentiating the energy gives
\begin{equation}
\frac{dU}{dn}=\frac{a}{2\pi r}\left(2\pi\sigma d-4\pi PEdr\right)
=-2PEad\left(1-\frac{r^*}{r}\right),
\end{equation}
and the mean drift $k_+-k_-=2ws\sinh[-(dU/dn)/2kT]$, multiplied by $dr/dn=a/(2\pi r)$, gives
\begin{equation}
\frac{dr}{dt}=2w\sqrt a\,
\sinh\!\left[\frac{PEad}{kT}\left(1-\frac{r^*}{r}\right)\right].
\label{growth}
\end{equation}

If regions are so large that many nuclei meet inside them, the slope changes. With $J/a$ nuclei per area and time and a constant wall speed $v$, the mean number of nuclei that have reached a given point by time $t$ is
\begin{equation}
\int_0^t\frac Ja\,\pi v^2(t-t')^2dt'=\frac{\pi Jv^2t^3}{3a}.
\end{equation}
The switching time, at which this number is of order one, varies as $(Jv^2)^{-1/3}$. For large radii Eq.~(\ref{growth}) contains no factor of the form $e^{-{\rm const}/E}$, so the exponential part of the switching time has an activation field of only $E_a/3$. If the weaker field dependence of $v$ and of the prefactor is neglected, a wall energy taken from the slope by Eq.~(\ref{merz}) would then be too small by the factor $\sqrt3$. This holds for the wall motion of the present model. In many ferroelectrics the wall speed is itself activated, and if $v$ varies as $e^{-E_v/E}$, the activation field of the switching time becomes $(E_a+2E_v)/3$.

For an example take $P=8$ uC/cm$^2$, $\sigma=6$ mJ/m$^2$, $d=5$ nm and $T=300$ K, where $kT=0.02585$ eV. The column area is $a=0.2$ nm$^2$, the hop rate $w=10^{10}$ s$^{-1}$ and the region radius 20 nm, which gives 6283 sites. At $E=0.5$ MV/cm the product $2PE$ is $8.0\times10^{6}$ J/m$^3$, and
\begin{align}
r^*&=\frac{6\times10^{-3}}{8.0\times10^{6}}\ {\rm m}=0.75\ {\rm nm},\nonumber\\
U^*&=\pi\sigma d\,r^*=0.441\ {\rm eV}=17.07\,kT,\nonumber\\
E_a&=17.07\times0.5\ {\rm MV/cm}=8.53\ {\rm MV/cm}.
\end{align}
The field energy per column is $1.931\,kT$, so the prefactor is $10^{10}\sqrt{1.931}=1.39\times10^{10}$ s$^{-1}$. Multiplication by $e^{-17.07}$ gives $J=539$ s$^{-1}$ per site. With 6283 sites the mean wait is $0.295$ $\mu$s. With all other quantities held fixed, it is 33 ms at 0.3 MV/cm and 16 ns at 0.6 MV/cm: doubling the field shortens the wait by a factor of about two million.

The mean first-passage time of the discrete hopping process, calculated without the integral, tests Eq.~(\ref{merz}). Its inverse exceeds the formula by 0.3 per cent at 0.3 MV/cm, 1.7 per cent at 0.5 MV/cm and 3.1 per cent at 0.6 MV/cm. This excess comes from the discreteness of the columns. In terms of $n$ the energy is $U=U^*(2\sqrt{n/n^*}-n/n^*)$, where $n^*$ is the critical size, and at the top its second derivative is $-U^*/(2n^{*2})$. The average of the two neighbouring energies in Eq.~(\ref{resistance}) therefore lies below the midpoint energy by $U^*/(16n^{*2})$. With $n^*=8.84$ this accounts for 1.4 of the 1.7 per cent at 0.5 MV/cm, and the remainder comes from the way this difference varies away from the top. The apparent activation field of the discrete process at that field is 8.81 MV/cm, against 8.78 MV/cm from Eq.~(\ref{slope}), so the contribution $E/2$ is clearly resolved. Both results keep the energy of a round nucleus. For a continuous square whose sides all have the wall energy $\sigma$, the rectangle formula with $\sigma_1=\sigma_2=\sigma$ raises the exponent at 0.5 MV/cm from 17.07 to 21.7, which alone lowers the rate by a factor of about 100. The side of that square is only 3.4 columns. A nucleus built from whole square columns must also pay for two extra wall faces each time it starts a new row: each face costs $\sigma d\sqrt a=3.24\,kT$, and the highest point on the cheapest path, 13 columns with 16 faces, lies at $16\times3.24-13\times1.931=26.7$ in units of $kT$. The many equivalent shapes recover part of this, but the rate is still several hundred times below that of the round nucleus. On such a lattice the critical side changes in whole steps with the field, so the barrier follows $1/E$ only on average. The absolute rate is therefore much less certain than the overall form of the law.

Growth from $2r^*$ to the edge of the region takes 2.15 ns in the discrete process and the same from Eq.~(\ref{growth}), to three figures. This is 0.7 per cent of the wait at 0.5 MV/cm. The condition of a single nucleus tightens as the field rises, because the wait falls much faster than the growth time. The ratio of growth time to wait is about 0.11 at 0.6 MV/cm and 0.7 at 0.7 MV/cm, so for a region of this size the single-nucleus law does not hold much above 0.6 MV/cm.

The continuum picture ends when the nucleus shrinks to a single column. Since $n^*$ varies as $1/E^2$, this happens near $0.5\sqrt{8.84}\approx1.5$ MV/cm, well below $E_a$. The formula loses accuracy before that: the rate from the discrete sum in Eq.~(\ref{resistance}) exceeds it by about 20 per cent at 1 MV/cm and by a factor of 2.3 at 1.5 MV/cm. The energy difference $U^*/(16n^{*2})$, which grows as $E^3$, accounts for only part of this. The curve of Eq.~(\ref{merz}) should not be continued to such fields.

The end charge of one unfinished column, from Eq.~(\ref{cap}) with $\varepsilon_f=10$, costs 0.019 eV, less than $kT$. For a domain of the full critical radius the cubic law multiplies this by $8.84^{3/2}\approx26$ and gives about 0.5 eV in bulk material. The nearby electrodes lower this value, but it remains comparable with the barrier itself. The comparison favours growth by single columns over the advance of a broad flat end; it does not examine every possible shape of the nucleus.

For the wall profile, let the soft polarization have susceptibility $\chi=5$, with the rest of the permittivity due to a background that responds equally in both states. The curvature of the Landau well at $P$ is $2\alpha=1/(\varepsilon_0\chi)$, which makes the reduced field $e=0.055$. The diffuse-wall barrier is then about 1.6 per cent below the sharp-wall one. The wall width $2\sqrt2\,\xi$ comes out as 0.25 nm, no larger than an atomic spacing, so this is a continuum estimate that says nothing about pinning of the wall by the lattice. In the same Landau model the initial state loses its stability at the largest field for which $E=-\alpha(P_z-P_z^3/P^2)$ has a solution with negative $P_z$. This field is reached at $P_z=-P/\sqrt3$ and equals 3.5 MV/cm.

The exponent magnifies uncertainty in the parameters. A wall energy 10 per cent higher raises $U^*$ by 21 per cent and reduces the rate to 2.8 per cent of its value at 0.5 MV/cm. Heating to 350 K at fixed $P$, $\sigma$ and $w$ raises the rate by a factor of 10.6. In a real ferroelectric all three can change with temperature, so that factor is a property of the model.

The assumption of ideal electrodes also needs a test. Suppose that a layer of thickness $t_i$ and relative permittivity $\varepsilon_i$ separates the film from one ideal metal plate, while the other plate touches the film. Let $E$ now denote the part of the film field due to the applied voltage. A sheet charge at the interface that varies sideways with wavenumber $k_s$ produces potentials proportional to $\sinh$ of $k_s$ times the distance from each plate. Gauss's law at the interface then gives the potential per unit charge density:
\begin{equation}
G(k_s)=\frac{1}{\varepsilon_0k_s\left[\varepsilon_i\coth(k_st_i)+\varepsilon_f\coth(k_sd)\right]} .
\end{equation}
For a slightly imperfect metal, $\varepsilon_ik_s\coth(k_st_i)$ is replaced by $1/\lambda$, where $\lambda$ is an effective screening length.

Before nucleation the bound charge of magnitude $P$ produces the uniform interface potential $PG_0$, with $G_0=G(0)$. Reversal changes the charge in the disc by $2P$ with the opposite sign. The interaction with the initial potential gives $-2P^2G_0\pi r^2$, and the energy of the added charge with itself gives $+2P^2\langle G\rangle\pi r^2$, so
\begin{equation}
\Delta U=-2\pi r^2P^2\left(G_0-\langle G\rangle\right),\quad
\langle G\rangle=\int_0^\infty\frac{2J_1^2(k_sr)}{k_s}\,G(k_s)\,dk_s .
\end{equation}
The weight comes from the Fourier transform $2\pi rJ_1(k_sr)/k_s$ of a disc, with $J_1$ the Bessel function, and its integral is one. Because $G$ falls with $k_s$, $\langle G\rangle<G_0$ and the barrier is lowered.

With $\lambda=0.01$ nm at one electrode, the depolarizing field is 0.18 MV/cm, and at an applied field of 0.5 MV/cm the barrier falls from 0.441 to 0.409 eV, by 7 per cent. Simply adding the two fields in Eq.~(\ref{barrier}) would have lowered it by 26 per cent. The difference arises because the reversed disc must be screened by the same imperfect electrode. With 1 nm of SiO$_2$ in place of the imperfect metal the depolarizing field calculated with fixed $P$ is 3.1 MV/cm, and the formal barrier is $2.5\,kT$. The condition $U^*\gg kT$ has failed. So has the assumption of fixed $P$, because the depolarizing and applied fields together come to 3.6 MV/cm, slightly above the Landau instability field. If the polarization is allowed to relax in the Landau model, with a background permittivity of 5, it falls to about $0.7P$ and the film field to 3.2 MV/cm. The oxide would also carry more than 10 MV/cm, roughly its breakdown field, so charge would be likely to leak to the interface. If fixed interface charge cancels the initial potential, the $G_0$ term disappears and the sign reverses: $\Delta U=+2\pi r^2P^2\langle G\rangle$ raises the energy of the domain. For a wide domain $\langle G\rangle$ tends to $G_0$, so if the interface charge stays fixed, a round domain can grow without limit only when $E>PG_0/d$. At 0.5 MV/cm the imperfect metal meets this condition, and its barrier is higher. The oxide does not. A long narrow stripe, whose $\langle G\rangle$ is smaller than $G_0$, could lengthen there at a lower field than a round domain needs, but with fixed $P$ and $\sigma$ this still takes about 1.8 MV/cm. At 0.5 MV/cm the domain therefore cannot spread through the film unless the interface charge follows the reversal. A gate stack with an interlayer therefore needs its charge state specified before a Merz slope can be interpreted.

The polarization and fields of the example are in the rough range of ferroelectric fluoropolymer films, but 5 nm is thin for such a device, and $\sigma$, $a$ and $w$ are model choices. At fixed $\sigma$ and $P$ a film ten times thicker would have $U^*=171\,kT$ at 0.5 MV/cm, and this route would be closed. The model thus makes $E_a$ proportional to $d$, whereas measured activation fields commonly rise as a film is made thinner, so a straight Merz plot alone does not show that spanning cylinders control the switching. Real films also contain defects, grain boundaries and residual domains, which break the assumption of uniform nucleation. A site where $\sigma$ is 10 per cent lower has its exponent reduced by 19 per cent, and nucleates about 26 times faster at 0.5 MV/cm. In hafnia-based films, with roughly 20 uC/cm$^2$ and 1 MV/cm, the same wall energy would give $r^*=0.15$ nm, smaller than a lattice cell. There a straight Merz plot may still describe data, but Eq.~(\ref{merz}) with this wall energy does not explain it. The values for the example are collected in the numerical output below.

\section*{Calculated quantities}
\begin{verbatim}
Polarization: 8.0 uC/cm2
Wall energy: 6.0 mJ/m2
Film thickness: 5.0 nm
Temperature: 300 K; kT: 0.02585 eV
Column area: 0.20 nm2
Hop rate per perimeter site: 1.0e+10 1/s
Region radius: 20 nm; sites: 6283
Barrier exponent in E, cylinder: -1.0000
Barrier exponent in E, sphere: -2.0000
Merz activation field: 8.533 MV/cm
Field 0.3 MV/cm: r* 1.250 nm, U* 0.7353 eV, U*/kT 28.44
  site rate 4.779e-03 1/s, region wait 3.330e-02 s, chain/formula 1.0033
Field 0.4 MV/cm: r* 0.937 nm, U* 0.5515 eV, U*/kT 21.33
  site rate 6.761e+00 1/s, region wait 2.354e-05 s, chain/formula 1.0082
Field 0.5 MV/cm: r* 0.750 nm, U* 0.4412 eV, U*/kT 17.07
  site rate 5.387e+02 1/s, region wait 2.954e-07 s, chain/formula 1.0169
Field 0.6 MV/cm: r* 0.625 nm, U* 0.3677 eV, U*/kT 14.22
  site rate 1.014e+04 1/s, region wait 1.569e-08 s, chain/formula 1.0309
The following lines are for E = 0.5 MV/cm:
Columns in critical nucleus: 8.84
Field energy per column / kT: 1.931
Rate prefactor: 1.390e+10 1/s
Apparent activation field, chain: 8.810 MV/cm
Apparent activation field, formula: 8.783 MV/cm
Growth time from 2r* to region edge, chain: 2.150e-09 s
Growth time, drift formula: 2.152e-09 s
Growth time / waiting time: 0.0073
Landau test, relative barrier error at e=0.04: 0.00809
Landau test, relative barrier error at e=0.08: 0.03277
Landau susceptibility input: 5.0
Reduced field in example: 0.0553
Landau wall width: 0.249 nm
Landau instability field: 3.48 MV/cm
Well energy difference / (2PE): 0.99962
Diffuse-wall barrier / sharp-wall barrier: 0.9845
Rectangular anisotropic / circular barrier: 1.2732
End-charge energy of one column: 0.0193 eV
Film relative permittivity: 10.0
Metal effective screening length: 0.010 nm
Depolarizing field, imperfect metal: 0.177 MV/cm
Barrier, imperfect metal: 0.4090 eV
Barrier ratio, imperfect metal/ideal: 0.9271
SiO2 interlayer: 1.0 nm, permittivity 3.9
Depolarizing field with SiO2: 3.063 MV/cm
Formal barrier with SiO2: 0.0641 eV
Formal barrier with SiO2 / kT: 2.48
Rate ratio, 350 K / 300 K (fixed P, sigma, w): 10.601
Rate ratio for 10 percent higher wall energy: 0.0278
\end{verbatim}
